# Apex field of a conducting half-spheroid on a planar electrode

## The problem

A metal hillock on a capacitor electrode has the shape of half a spheroid. Its height along the electrode normal $z$ is $h$, and its circular base, in the plane $z=0$, has radius $a$. The hillock and its electrode form one conductor at potential zero. A flat counter-electrode lies at a distance $d$ much larger than $h$ and $a$. Between them is a uniform linear dielectric without space charge. The bias $V$ sets the flat-film field $E_0=V/d$, taken along $+z$, so the hillock side is positive. Reversing the bias reverses every field and changes no magnitude.

(a) For $h>a$, find the potential around the hillock.

(b) Find the enhancement $\beta=E_\text{apex}/E_0$, and show that no other point of the hillock has a higher field.

(c) Find $\beta$ for a hemisphere of radius $R$. How does it depend on $R$?

(d) An Al$_2$O$_3$ film 100 nm thick carries 10 V. Evaluate the apex field for $h=20$ nm and $a=10$ nm, and judge which neglected effects matter.

## Hints

1. The plane $z=0$ is an equipotential. What happens if hillock and field are continued below it as an odd potential?
2. A spheroid taller than it is wide is the set of points whose distances to two foci have a fixed sum. Try sources on the line between the foci, with a density odd in $z$.
3. The simplest odd density is proportional to position. Does its potential on the spheroid have the same shape as that of the uniform field?
4. For the hemisphere the foci merge, so expand in their separation before setting it to zero.
5. In (d), compare the distance over which the field decays with the other lengths: screening in the metal, tunnelling, spacing of charges.

## Solution

### (a) The potential

In a uniform dielectric without space charge, $\nabla^2\varphi=0$. The boundary conditions fix potentials alone, so the permittivity drops out. Far from the hillock, $\varphi\to-E_0z$.

Continue the potential below the plane by $\varphi(\rho,-z)=-\varphi(\rho,z)$, where $\rho$ is the distance from the axis. An odd potential vanishes on $z=0$, as required. The problem becomes that of a full conducting spheroid in a uniform field.

Let $c=\sqrt{h^2-a^2}$, so the foci are at $z=\pm c$. Place a source density proportional to $s$ at each point $s$ of the focal segment:

$$\varphi=-E_0z+K\,I,\qquad I=\int_{-c}^{c}\frac{s\,ds}{\sqrt{\rho^2+(z-s)^2}} .$$

Each element contributes a Coulomb potential, so $I$ is harmonic off the segment, which lies inside the metal. It is odd in $z$ and vanishes at infinity.

Write $s=(s-z)+z$ in the numerator. With $r_\pm=\sqrt{\rho^2+(z\pm c)^2}$, the distances to the foci at $\mp c$,

$$I=(r_--r_+)+z\ln\frac{c-z+r_-}{-c-z+r_+}.$$

Define $u=(r_++r_-)/2$. Since $r_+^2-r_-^2=4cz$, dividing by $r_++r_-=2u$ gives $r_+-r_-=2cz/u$. Hence $r_\pm=u\pm cz/u$, and the two parts of the logarithm factorize:

$$c-z+r_-=(u+c)\left(1-\frac zu\right),\qquad -c-z+r_+=(u-c)\left(1-\frac zu\right).$$

The common factor cancels; on the axis, where it vanishes, the result follows by continuity. As $\ln[(u+c)/(u-c)]=2\,\text{artanh}(c/u)$,

$$I=2z\,g(u),\qquad g(u)=\text{artanh}\frac cu-\frac cu .$$

On the spheroid the focal distances add up to $2h$, so $u=h$ and $I$ is a constant times $z$, the same shape as the applied potential. With $e=c/h=\sqrt{1-a^2/h^2}$ and $L=g(h)=\text{artanh}\,e-e$, the condition $\varphi=0$ gives

$$K=\frac{E_0}{2L},\qquad \varphi=-E_0z\left[1-\frac{g(u)}{L}\right].$$

This is the only solution. The difference of two solutions would be harmonic, zero on the metal and zero at infinity, and a harmonic function takes its extremes on the boundary, so the difference vanishes.

### (b) The apex field

On the axis above the apex, $r_\pm=z\pm c$ and $u=z$. Then

$$\varphi=-E_0z+\frac{E_0}{L}\left[z\,\text{artanh}\frac cz-c\right].$$

The derivative of $\text{artanh}(c/z)$ is $-c/(z^2-c^2)$, so

$$E_z=-\frac{d\varphi}{dz}=E_0-\frac{E_0}{L}\left[\text{artanh}\frac cz-\frac{cz}{z^2-c^2}\right].$$

At $z=h$ the last fraction is $e/(1-e^2)$. Replacing the leading 1 by $L/L$ cancels the inverse hyperbolic tangents:

$$\beta=\frac{1}{L}\left[\frac{e}{1-e^2}-e\right]=\frac{e^3}{(1-e^2)(\text{artanh}\,e-e)} .$$

To compare the apex with the rest of the surface, we need $\nabla u$. Squaring $r_+=u+cz/u$ and rearranging gives

$$F\equiv\frac{\rho^2}{u^2-c^2}+\frac{z^2}{u^2}=1 .$$

On the metal the bracket in $\varphi$ is zero, so only its derivative contributes. The outward normal field is

$$E_n=-E_0\,z\,\frac{g'(h)}{L}\,|\nabla u|,\qquad g'(h)=-\frac{c}{h^2-c^2}+\frac{c}{h^2}=-\frac{c^3}{h^2a^2}.$$

At $u=h$, the spatial gradient of $F$ at fixed $u$ has components $2\rho/a^2$ and $2z/h^2$, while

$$\frac{\partial F}{\partial u}=-\frac{2h\rho^2}{a^4}-\frac{2z^2}{h^3}=-\frac h2|\nabla F|^2 .$$

Since $F$ stays equal to 1, $|\nabla u|=|\nabla F|/|\partial F/\partial u|=2/(h|\nabla F|)$. The normal has $n_z=(2z/h^2)/|\nabla F|$, so $z|\nabla u|=h\,n_z$. Therefore

$$E_n=E_0\frac{c^3}{ha^2L}\,n_z=\beta E_0\,n_z .$$

The field is largest where the normal points along $z$, at the apex, and falls to zero at the rim. On the surrounding plane it is $E_0[1-g(u)/L]$, which lies between 0 and $E_0$ because $g$ decreases with $u$.

For a slender hillock, $a\ll h$, we have $1-e\approx a^2/2h^2$ and $\text{artanh}\,e\approx\ln(2h/a)$, so

$$\beta\approx\frac{(h/a)^2}{\ln(2h/a)-1}.$$

At $h/a=5$ this gives 19.2, about 7% above the full value 17.9.

### (c) The hemisphere

As $h\to a$, $e\to0$, and numerator and denominator both vanish. From $\text{artanh}\,e=e+e^3/3+e^5/5+\dots$,

$$L=\frac{e^3}{3}\left(1+\frac{3e^2}{5}+\dots\right),\qquad \beta=\frac{3}{(1-e^2)(1+3e^2/5+\dots)}=3+\frac{6e^2}{5}+\dots$$

Thus $\beta=3$ for the hemisphere. A direct solution confirms it. With $r=\sqrt{\rho^2+z^2}$, the potential

$$\varphi=-E_0z\left(1-\frac{R^3}{r^3}\right)$$

is a uniform field plus a dipole, and it vanishes on $z=0$ and on $r=R$. On the axis it gives $E_z=E_0(1+2R^3/z^3)$, which is $3E_0$ at $z=R$.

The radius cancels because, with the counter-electrode far away, $R$ is the only length in the problem, and a pure number cannot depend on a single length. Integrating Coulomb's law over a surface charge proportional to $n_z$, and requiring zero total field at the centre, gives 3.000000 for radii of 2, 10 and 20 nm.

The radius does set the reach of the disturbance. At a height $R$ above the apex, $z=2R$ and the field is $1.25E_0$. A smaller hemisphere has the same peak field but stresses a smaller volume, so equal $\beta$ does not imply equal risk of breakdown.

### (d) The hillock under Al$_2$O$_3$

The flat-film field is $10\ \text{V}/100\ \text{nm}=1.00$ MV/cm. The shape gives $e=\sqrt{1-0.25}=0.8660$ and $L=1.31696-0.86603=0.45093$, so

$$\beta=\frac{0.8660^3}{0.25\times0.4509}=5.76 .$$

The apex field is 5.76 MV/cm, against 3.00 MV/cm for a hemisphere of the same height at the same bias. It halves within 2.6 nm of the apex.

Take 8 MV/cm as a rough breakdown strength. In this model the apex reaches it at $10\ \text{V}\times8/5.76=13.9$ V, while a flat film would need 80 V. The lower figure marks where one small region reaches the strength of the bulk film; it does not predict a lifetime or the failure of the whole film.

**Field penetration into the metal.** Screening charge occupies a finite depth $\lambda$, roughly 0.05 nm. If the field in the metal decays exponentially and the metal's background permittivity is taken as one, continuity of displacement makes the field just inside $\varepsilon_rE$, where $\varepsilon_r\approx9$ is the permittivity of the film. The potential drop is then $\varepsilon_r\lambda E$. To first order this equals an ideal metal surface moved inward by $\delta=\varepsilon_r\lambda=0.45$ nm.

Moving plane and hillock together leaves the height at 20 nm and reduces the base radius to 9.55 nm. The original apex now lies 0.45 nm above the shifted one. Treating the shifted shape as a spheroid, the axial field formula gives $\beta\approx5.1$, a change of $-12\%$. Imposing the condition $\varphi=\delta\,\partial_n\varphi$ on the unshifted surface instead gives $5.12$, or $-11\%$; the gap between the two is of second order in $\delta$. This is an estimate, and the largest correction to $\beta$ among those sized here. It is taken relative to the flat-film field, which at fixed bias itself falls by about $2\delta/d=0.9\%$ if both electrodes screen alike. It depends on where the screening charge sits: at a real interface the charge can lie further out than this simple model puts it, which would make the reduction smaller.

**Tunnelling.** Electrons leave the hillock when it is the negative side. Take a barrier of 3 eV and a tunnelling mass of 0.3 electron masses, both rough. If the apex field persisted into the film, the barrier would end after $3\ \text{V}/(0.576\ \text{V/nm})=5.2$ nm and the tunnelling exponent would be 33.7. The real field has more than halved by then. Following the actual potential along the axis, with image lowering included (optical permittivity 3), the exit lies at 13.9 nm and the exponent is 75.7. Image lowering reduces the exponent, so the increase comes from the decay of the field. Multiplying $e^{-75.7}$ by the zero-temperature prefactor of a triangular barrier gives about $10^{-25}$ A/cm$^2$, but that prefactor does not suit this barrier. Here the exponent falls by about 56 per eV of electron energy, faster than the occupation falls at room temperature ($1/kT\approx39$ per eV), so thermally excited electrons carry the current. Integrating the transmission over the electron supply gives about $10^{-26}$ A/cm$^2$ at zero temperature, a few $10^{-22}$ A/cm$^2$ at 300 K and nearly $10^{-17}$ A/cm$^2$ at 400 K. All of these are negligible, but they depend steeply on the inputs. At 300 K a barrier of 2.5 eV with a mass of 0.2 electron masses gives about $10^{-10}$ A/cm$^2$, and 2 eV with the same mass about $10^{-3}$ A/cm$^2$, so a real judgement needs measured values. Inserting $\beta E_0$ into a planar tunnelling law would badly overestimate emission from this hillock. Conduction through traps is a separate process and is not estimated.

**One trapped electron.** Approximate the cap by a grounded sphere with the apex radius of curvature, $r_a=a^2/h=5$ nm, and put the electron a distance $s$ above it. Its image has magnitude $qr_a/D$ with $D=r_a+s$, and lies a distance $r_as/D$ below the surface. The two fields add at the nearest surface point:

$$\Delta E=\frac{q}{4\pi\varepsilon_0\varepsilon_r}\left[\frac1{s^2}+\frac{D}{r_as^2}\right]=\frac{q}{4\pi\varepsilon_0\varepsilon_rs^2}\,\frac{2r_a+s}{r_a}.$$

For $s=5$ nm this is 0.19 MV/cm, or 3.3% of the apex field. The electron raises the apex field if the hillock is positive and lowers it if negative. Charges off the axis act less on the apex. With one electron on the axis and the others about 5 nm from it, at the same distance from the metal, six or seven in all would be needed to rival the penetration correction; spread more widely, it would take more.

**The real case.** The film stands for a thick insulating layer in a metal–insulator–metal capacitor, and its material values are rough. An aspect ratio of 2 describes a steep hillock, not gentle roughness. A transistor gate dielectric is only a few nanometres thick; there a nanometre-sized asperity is not far from the counter-electrode, and $\delta$ is no longer small beside it. Real electrodes depart from ideal metal; in the simple screening model used here this lowers $\beta$ by roughly a tenth. A film that grows conformally also makes the upper electrode bulge over the hillock, contrary to the flat counter-electrode assumed; that effect is not sized here. The numerical output lists the values obtained with the main inputs stated above.

## Variation 1: a shallow bump

**Let $h<a$. What replaces the result of (b)?**

Now $c^2=h^2-a^2$ is negative. The function $z\,g(u)/c^3$ contains only even powers of $c$:

$$\frac{g(u)}{c^3}=\frac1{3u^3}+\frac{c^2}{5u^5}+\dots$$

Take $u$ as the positive solution of $F=1$ that tends to $r$ far away. At any point outside the metal, this function continues analytically from positive to negative $c^2$, and so does its Laplacian. For small positive $c^2$ the point lies off the focal segment and the Laplacian is zero, so it remains zero along the continuation. The surface is still $u=h$, and the earlier steps carry over.

Put $e=i\kappa$ with $\kappa=\sqrt{a^2/h^2-1}$. Then $e^3=-i\kappa^3$ and $\text{artanh}(i\kappa)=i\arctan\kappa$, so

$$\beta=\frac{-i\kappa^3}{(1+\kappa^2)\,i(\arctan\kappa-\kappa)}=\frac{\kappa^3}{(1+\kappa^2)(\kappa-\arctan\kappa)} .$$

For $h/a=0.5$, $\kappa=\sqrt3$ and $\beta=5.196/[4(1.732-1.047)]=1.90$. As the bump flattens, $\kappa\to\infty$ and $\beta\to1$, the value for a bare plane.

## Variation 2: how far is far?

**Find the leading effect of the counter-electrode at fixed $V$ and $d$.**

Far from the hillock, expand the source integral: $1/|\mathbf r-s\hat{\mathbf z}|\approx1/r+sz/r^3$. The first term integrates to zero against the odd density. The second gives

$$K\,I\approx K\frac{2c^3}{3}\frac{z}{r^3}=E_0P\frac{z}{r^3},\qquad P=\frac{c^3}{3L}=\frac{h^3e^3}{3L}.$$

For a hemisphere $P=R^3$, in agreement with the dipole in (c).

A dipole normal to a conducting plane has a parallel image. Repeated reflection in the two electrodes puts equal dipoles at $z=2nd$ for every nonzero integer $n$. Each produces an axial field $2E_0P/|z|^3$, so near the hillock they add

$$\frac{\Delta E_0}{E_0}=2\sum_{n=1}^{\infty}\frac{2P}{(2nd)^3}=\frac{\zeta(3)P}{2d^3},\qquad \zeta(3)=\sum_{n=1}^\infty\frac1{n^3}\approx1.202 .$$

This extra field is nearly uniform over the hillock, so the apex amplifies it by the same $\beta$, and $\beta$ rises by this fraction.

For the example, $P=8000\times0.6495/(3\times0.4509)\approx3840$ nm$^3$ and the increase is 0.23%. A boundary solution between the two plates, with the images retained, gives 0.24%. At $d=20h$ the two results are 0.00361% and 0.00362%.

A hemisphere with $R=20$ nm under the same film gains about 0.5%. Its factor of three is therefore independent of radius only while $R\ll d$; the leading departure grows as $(R/d)^3$.

## Values computed for the example and the checks

```
HEMISPHERE AND SHAPE
series limit of beta at e=0: 3
coefficient of e^2 in beta: 6/5
hemisphere R=2 nm, Coulomb beta: 3.000000
hemisphere R=10 nm, Coulomb beta: 3.000000
hemisphere R=20 nm, Coulomb beta: 3.000000
h/a=0.5: formula 1.8968, Coulomb 1.8968
h/a=2.0: formula 5.7616, Coulomb 5.7616
h/a=3.0: formula 9.1988, Coulomb 9.1988
h/a=5.0: formula 17.9144, Coulomb 17.9144
EXAMPLE INPUTS (material values rough)
film thickness: 100 nm
bias: 10 V
hillock height: 20 nm
hillock base radius: 10 nm
relative permittivity, static: 9
relative permittivity, optical: 3
breakdown strength: 8 MV/cm
barrier: 3 eV
tunnelling mass: 0.3 electron masses
metal screening length: 0.05 nm
EXAMPLE RESULTS
eccentricity e: 0.86603
artanh e: 1.31696
artanh e - e: 0.45093
beta: 5.7616
flat-film field: 1.000 MV/cm
hillock apex field: 5.762 MV/cm
hemisphere apex field: 3.000 MV/cm
apex radius of curvature: 5.00 nm
distance for field to halve: 2.59 nm
bias for apex at strength: 13.89 V
bias for flat film at strength: 80.0 V
NEGLECTED EFFECTS
gap shift of beta, solved: 0.240 %
gap shift of beta, dipole law: 0.231 %
same at d=20h, solved: 0.00362 %
same at d=20h, dipole law: 0.00361 %
gap shift, hemisphere R=20 nm: 0.481 %
penetration inset: 0.45 nm
beta with penetration: 5.060
penetration shift: -12.2 %
exponent, triangular barrier: 33.7
exponent, curved barrier: 75.7
tunnel exit distance: 13.9 nm
apex current density, rough: 7.2e-26 A/cm2
electrons from cap, rough: 3.5e-19 per s
trapped electron distance: 5.0 nm
field of trapped electron: 0.19 MV/cm
relative to apex field: 3.3 %
```
